Why Antiphase Domains in GaP on Si(001) Broaden 002, Not 004

**Question.** A GaP film on Si(001) contains antiphase domains, regions in which Ga and P have changed places. Why can such domains broaden the 002 reflection of the film and leave 004 sharp, in which direction of reciprocal space does this happen, and when does it fail to show?

**The mechanism: planes a quarter of a cell apart**

Seen along [001], GaP is a stack of atomic planes, alternately all Ga and all P, separated by a quarter of the cell height c. The scattering vector of a reflection 00l has length q = 2πl/c, so neighbouring planes scatter with the phase difference

q c/4 = πl/2.

For 002 this is π: the Ga planes and the P planes work against each other, and the amplitude is proportional to the difference of their scattering factors. For 004 it is 2π: all planes work together, and the amplitude is proportional to the sum. Exchanging Ga and P reverses a difference and leaves a sum as it was.

In a film made of one domain, a reversed sign leaves the intensity of the film's own wave unchanged, because that intensity contains |F|². It matters when both kinds of domain lie side by side and scatter coherently. The film is then, for 002, a patchwork of amplitudes +F and −F, while for 004 it is uniform. A patchwork diffracts into a range of directions set by the size of its patches.

The comparison of signs needs a common set of sites, and the substrate supplies it. Silicon has the same atoms on both of its sublattices, but a monatomic step on its surface has height a_Si/4, where a_Si is the Si cell edge. Suppose that growth begins with the same kind of atom, say P, on both terraces beside such a step. The stacks then start one plane apart, so that at equal height a Ga plane on one side faces a P plane on the other. This is an antiphase domain wall. A double step, of height a_Si/2, shifts the stack by two planes, like faces like, and no wall arises.

**The structure factors**

Put Ga on the face-centred points of the cell and P on the same points displaced by (1/4, 1/4, 1/4). With F defined as the sum of f exp[2πi(hx + ky + lz)] over the atoms of a cell, and h, k, l all even, each of the four face-centred points contributes a factor 1. Hence

F = 4 [f_Ga + f_P exp(iπ(h+k+l)/2)].

For the two reflections in question,

F(002) = 4 (f_Ga − f_P),  F(004) = 4 (f_Ga + f_P).

In the exchanged domain f_Ga and f_P trade places. For 00l with l even, exp(iπl) = 1, and therefore

F' = 4 [f_P + f_Ga exp(iπl/2)]
 = exp(iπl/2) · 4 [f_P exp(−iπl/2) + f_Ga]
 = exp(iπl/2) F,

where the last step uses exp(−iπl/2) = exp(iπl/2) for even l. The factor is −1 for l = 2, 6, … and +1 for l = 4, 8, …. Nothing here requires real scattering factors, so absorption does not disturb the argument.

It does not require spherical atoms either. The exchanged crystal can be made from the original one by a turn of 90° about [001] through a Ga atom, followed by a shift of (1/4, −1/4, −1/4). A reflection 00l sees only the density projected on the z axis, which the turn leaves alone. The shift multiplies F by exp(−iπl/2), which is the same sign as before. As a test, 0.3 electron was placed on every bond, nearer to P, at 0.4 of the bond length; the atomic sums for 002, 004, 006 and 008 kept the signs −, +, −, +.

**From domains to a line shape**

Let x be the in-plane direction in the scattering plane, y the other in-plane direction, and (qx, qy) the in-plane departure from the reflection. Assume that the walls are vertical and run through the whole film, and that scattering is kinematic, meaning that each wave is scattered once. The amplitude of the column at (x, y) is F s(x, y), with s = ±1 for 002 and s = 1 for 004.

A detector open along y collects all qy. Since

∫ exp[iqy(y − y')] dqy = 2π δ(y − y'),

the waves from different y do not interfere in the collected intensity:

∫ |∬ s exp[i(qx x + qy y)] dx dy|² dqy = 2π ∫ |∫ s(x, y) exp(iqx x) dx|² dy.

What counts is therefore the sequence of domains met along lines parallel to x. The lengths cut from such a line by the domains are called chords. From here on q stands for qx.

Even without domains the film does not scatter coherently over unlimited distances. Represent its other defects by breaks, placed at random along x with mean spacing ξ, at each of which the phase jumps to a new random value. Two points at distance |x| contribute to the average interference only if no break lies between them, which has probability exp(−|x|/ξ).

Let the two kinds of domain have exponentially distributed chords of mean lengths L1 and L2. Moving along x, one leaves kind 1 with probability dx/L1 in each element dx, and kind 2 with probability dx/L2. If p is the probability of being in kind 1, where s = +1, then

dp/dx = −p/L1 + (1 − p)/L2.

The expected sign is M = p − (1 − p) = 2p − 1. Substituting p = (1 + M)/2 gives

dM/dx = (1/L2 − 1/L1) − (1/L1 + 1/L2) M = κ (m − M),

κ = 1/L1 + 1/L2,  m = (L1 − L2)/(L1 + L2).

Here m is also the mean sign of the film, because the two kinds cover the fractions L1/(L1+L2) and L2/(L1+L2). Starting from a known sign s(0), the solution is

M(x) = m + [s(0) − m] exp(−κx).

Multiply by s(0) and average over the starting point, using ⟨s(0)²⟩ = 1 and ⟨s(0)⟩ = m:

⟨s(0) s(x)⟩ = m² + (1 − m²) exp(−κ|x|).

With the breaks, taken as independent of the domains, the correlation functions are

C_002(x) = exp(−|x|/ξ) [m² + (1 − m²) exp(−κ|x|)],
C_004(x) = exp(−|x|/ξ).

For a film much wider than ξ, the intensity per unit length, divided by |F|², is the Fourier transform of C. Each exponential gives

∫ exp(−b|x| + iqx) dx = 1/(b − iq) + 1/(b + iq) = 2b/(b² + q²).

This is a Lorentzian of height 2/b, which falls to half its height at q = ±b, so its full width at half maximum (FWHM) is 2b. The line shapes are

S_004(q) = 2a/(a² + q²),  a = 1/ξ,

S_002(q) = m² · 2a/(a² + q²) + (1 − m²) · 2b/(b² + q²),  b = 1/ξ + κ.

For equal domains, L1 = L2 = L, we have m = 0 and κ = 2/L, so that

FWHM(002) = 2/ξ + 4/L,  FWHM(004) = 2/ξ.

The area of either line, ∫ S dq/2π, equals C(0) = 1. The domains redistribute the 002 intensity without removing any, so the peak falls as it widens. If L = 2ξ, the domains double the 002 width; if L is much larger than 2ξ, both reflections are equally narrow and the widths no longer reveal the domains.

**A film with equal domains**

Take a film 50.3 nm thick with c = 0.547 nm on Si with a_Si = 0.543 nm, mean chords of 40 nm, ξ = 500 nm and wavelength 0.154 nm. With round scattering factors of 25 (Ga) and 11 (P) electrons at 002,

F(002) = 4 (25 − 11) = 56, exchanged −56 electrons.

At 004 the factors are smaller, 19 and 8, and

F(004) = 4 (19 + 8) = 108, exchanged 108 electrons.

The widths along qx are

004: 2/500 = 0.004 nm⁻¹,
002: 2/500 + 4/40 = 0.104 nm⁻¹,

a ratio of 26. Because the area is conserved, the 002 peak is also 26 times lower than that of a single-domain film with the same ξ.

In a rocking scan the crystal turns while the detector stays put. Assume that the detector accepts only a very narrow range of angles in the scattering plane, a few thousandths of a degree, as behind an analyser crystal. A turn by a small angle δ (in radians) moves the measured point by qx = Qδ, where Q is the length of the scattering vector: 22.97 nm⁻¹ for 002 and 45.95 nm⁻¹ for 004. The rocking widths are

002: 0.104/22.97 = 0.00453 rad = 0.26°,
004: 0.004/45.95 = 0.000087 rad = 0.005°.

A detector that is wider in the scattering plane also collects along qz, and the thickness width of the film (derived below) enters the rocking curve. For an acceptance of 0.2° to 2° the widths of this film become 0.27° to 0.29° for 002 and 0.09° to 0.10° for 004, a ratio of only about 3.

**Unequal domains: a broad line that looks sharp**

Now let the chords be 60 and 30 nm, with ξ unchanged. Then κ = 1/60 + 1/30 = 0.05 nm⁻¹, the same as before, and the broad part again has a width of 0.104 nm⁻¹. But the mean sign is m = 30/90 = 1/3, so a share m² = 0.11 of the intensity stays in a spike as narrow as 004.

This small share dominates the half-width. The spike has height m² · 2ξ = 111 nm, and the broad part, with b = 0.052 nm⁻¹, has height 0.889 · 2/0.052 = 34 nm. Half of the total height lies well above the broad part, and the FWHM of the whole 002 line is 0.0055 nm⁻¹, far nearer to the 0.004 nm⁻¹ of 004 than to the 0.104 nm⁻¹ of the broad part, although 89 % of the intensity is in the broad foot.

The spike begins to govern the half-width when it is higher than the broad part. With κ and ξ held at these values that means 26 m² > 1 − m², or |m| > 0.19, which is an area ratio of about 60 to 40. The change is gradual: the FWHM is 0.021 nm⁻¹ at |m| = 0.19 and 0.008 nm⁻¹ at |m| = 0.25. When the domains are much smaller than ξ, as here, and nothing else widens the spike, they thus strongly broaden the half-width of 002 only if the two areas are nearly equal; otherwise the evidence is in the foot of the line. Tilt or limited resolution lowers the spike and relaxes this condition: with a Lorentzian tilt spread of 0.05° the film with chords of 60 and 30 nm has a 002 width of 0.071 nm⁻¹, against 0.024 nm⁻¹ for a single domain.

Both formulas were tested against randomly generated domain sequences with these chords and this ξ, Fourier-transformed and averaged in bands of |qx| up to 0.2 nm⁻¹. The largest deviation of a band average, relative to the formula, was 0.4 % for 002 with equal domains, 3.2 % for 002 with unequal domains and 1.6 % for 004.

**Regular stripes split the line**

The Lorentzian belongs to exponentially distributed chords. Chords of the same mean that vary less in length can already move the maximum away from the centre. If the domains are regular stripes of width L that run along y, then s(x) is a square wave of period 2L and zero mean. Its Fourier coefficients have magnitude 2/(π|n|) for odd n and vanish for even n. The 002 intensity leaves the centre and appears in satellites, the first pair at

q = ±π/L = ±0.0785 nm⁻¹ for L = 40 nm,

with the share 2 (2/π)² = 8/π² = 0.81 of the total. Stripes that run along x would instead leave 002 sharp in qx. The sign reversal is the same in all these cases; the arrangement of the domains decides whether the line is broad, split or sharp.

**What happens along qz**

With vertical walls every column has the full film thickness t. The sum over its planes gives, near the peak, the profile [sin(v)/v]² with v = (qz − Q)t/2, which is one half at v = ±1.392. The width is

4 · 1.392/t = 5.57/t = 0.111 nm⁻¹

for both reflections and for both kinds of column. In a reciprocal-space map the domains therefore stretch 002 sideways and leave its extent along qz as it was.

Walls that are not vertical change this. If a horizontal wall divides the film at half height, the two halves cancel at the centre of 002, while 004 keeps its full intensity there. A more gentle case is a domain with vertical sides and a flat top, which ends after a fraction u of the thickness and is overgrown by the other kind. Its column has amplitude 1 − 2u relative to an undisturbed one. If such columns occupy half the area, the mean amplitude is 1 − u, the variance is u², and the broad share at the centre along qz is

u² / {[1 + (1 − 2u)²]/2}.

For domains closed at 9.8 nm, u = 18/92 = 0.196 and the share is 0.056. Domains covering half of the interface then leave 94 % of the 002 intensity at that qz in the sharp part. Domains that close by inclined walls are wedges rather than boxes; for wedges with the same base area and an apex at 9.8 nm the share is smaller still, about 0.02.

**How sharp 004 really is**

The argument for 004 assumed that the exchanged domain sits precisely on the common sites. The Si step has height a_Si/4, but the film planes are c/4 apart. If the film keeps this small misfit up to its surface, the stacks on the two terraces differ in phase at 004 by

(8π/c)(a_Si/4) = 2π a_Si/c = 2π − φ,  φ = 2π (1 − a_Si/c) = 0.046 rad.

For equal areas the broad share is 1 − |(1 + exp(−iφ))/2|² = sin²(φ/2) = 0.0005. With two terrace levels, the domains thus leave only a very weak trace in 004; a staircase of many steps is not covered by this estimate.

Crystal tilt matters more. A spread of 0.01° in the orientation of the film has a width of 0.004 nm⁻¹ at 002 and 0.008 nm⁻¹ at 004, since it grows in proportion to Q. If the spread is itself Lorentzian, widths add: 004 grows from 0.004 to 0.012 nm⁻¹, and 002 from 0.104 to 0.108 nm⁻¹. The ratio drops from 26 to 9. The same proportionality separates the two causes. Tilt widens successive orders in qx in proportion to l, whereas in this model the domains add the same width at 002 and 006 and none at 004 and 008. At the wavelength used here 006 can be reached, but 008 needs a shorter one.

The model also leaves out any vertical offset between the two kinds of domain, for instance from relaxation at the walls. For equal areas, an offset of 0.01 nm would put about 5 % of the 004 intensity into a broad part. Two other neglected effects are small here. The amplitude reflectivity of the film is below 0.03 for both reflections, so waves scattered more than once are a minor correction. The wave from the truncated substrate has a few hundredths of the film's amplitude at the 004 film peak; by interference it can change the peak intensity by up to several per cent, depending on the spacing between film and substrate. At 002 the corresponding amplitude is 0.002 of that of a single-domain film.

**The model beside real films**

The lattice parameters, the thickness and domains some tens of nanometres wide are rough but reasonable values for thin GaP layers on Si. The length ξ = 500 nm is a choice: it depends on the defects of the particular layer. The resulting 004 rocking width of 0.005° requires a detector that is narrow in the scattering plane, and it is so small that tilt and the resolution of the diffractometer may well set the measured value instead. The assumption most open to doubt is that the walls run vertically to the surface, because domains can close during growth. For the flat-topped buried domains considered above, this lowers the broad share of 002 at the centre along qz from nearly 1 to 0.056; collected over the whole qz profile, the broad share is about 0.2. A narrow 002 line is therefore weak evidence for a film free of antiphase domains: they may be buried, unequal in area, or wide compared with ξ. A 002 line much broader in qx than 004 points to them more firmly, since tilt alone would make 004 the broader of the two. The computed values are collected in the numerical output below.

Computed values

```
Si cell, film cell height: 0.543, 0.547 nm
film: 92 cells, thickness 50.3 nm
wavelength 0.154 nm; xi 500 nm
equal domains L 40 nm
unequal domains 60 and 30 nm
002: f_Ga 25, f_P 11, f_Si 10 electrons
002: F normal 56, exchanged -56 electrons
002: q 22.97 nm^-1, Bragg angle 16.35 deg
004: f_Ga 19, f_P 8, f_Si 9 electrons
004: F normal 108, exchanged 108 electrons
004: q 45.95 nm^-1, Bragg angle 34.27 deg
equal: 002 FWHM in qx 0.1040 nm^-1
equal: 004 FWHM in qx 0.0040 nm^-1
equal: width ratio 002/004 26.0
equal: 002 rocking FWHM 0.259 deg
equal: 004 rocking FWHM 0.0050 deg
equal: 002 peak lowered by factor 26.0
unequal: m 0.333, sharp share of 002 0.111
unequal: FWHM of broad part 0.1040 nm^-1
unequal: FWHM of whole 002 peak 0.0055 nm^-1
simulation vs law, 002 equal: worst band 0.4 %
simulation vs law, 002 unequal: worst band 3.2 %
simulation vs law, 004 equal: worst band 1.6 %
stripes of 40 nm: satellites at +-0.0785 nm^-1
stripes: share in first satellite pair 0.811
qz FWHM 002, 004: 0.1106, 0.1106 nm^-1
wall at half height: 002 centre 1.0e-28, 004 centre 1.000 of full
domains closed at 9.8 nm: 002 broad share 0.056
step misfit: 004 phase 0.0459 rad
step misfit: 004 broad share 5.3e-04
step misfit: 002 broad share 0.99987
tilt 0.01 deg: adds scale 0.0040 (002), 0.0080 (004) nm^-1
substrate rod/film amplitude: 0.0019 (002), 0.0394 (004)
film amplitude reflectivity: 0.0269 (002), 0.0260 (004)
scan curvature at 002 half-width: 5.9e-05 nm^-1
```
